# Equilibrium without pairwise symmetry of elastic scattering rates

**The argument under review**

The manuscript considers independent carriers scattered elastically by fixed impurities. Its central argument runs as follows. In equilibrium the occupation depends on energy alone, so two states \(k\) and \(k'\) on the same energy shell are equally occupied. Nothing changes in equilibrium, so as many carriers must pass from \(k\) to \(k'\) as from \(k'\) to \(k\). Hence the rates are equal, and an asymmetric, or skew, part of the rate must be discarded, since it would drive the gas out of equilibrium.

The step from an unchanging gas to equal flows within each pair is not valid. That nothing changes means that each occupation is constant, which restricts the sum of all flows at a state and not each flow separately. The questions are what the sum requires, and whether skew scattering meets the requirement.

**1. What stationarity demands**

Let \(W(k',k)\) be the rate from \(k\) to \(k'\), and \(f_k\) the occupation. Without driving fields, in a uniform system, \(\partial_t f_k=C_k\) with
\[
C_k=\sum_{k'}\left[W(k,k')f_{k'}-W(k',k)f_k\right].
\]
Define \(\Gamma_{\rm out}(k)=\sum_{k'}W(k',k)\) and \(\Gamma_{\rm in}(k)=\sum_{k'}W(k,k')\). Elastic rates connect only states of equal energy, so for \(f_k=f(\varepsilon_k)\) the occupation comes out of the sum:
\[
C_k=f(\varepsilon_k)\left[\Gamma_{\rm in}(k)-\Gamma_{\rm out}(k)\right].
\]
Stationarity therefore needs \(\Gamma_{\rm in}(k)=\Gamma_{\rm out}(k)\) at every \(k\). Pairwise symmetry is sufficient for this but not necessary.

Particle conservation does not supply the condition. Exchanging the names \(k\) and \(k'\) in one of the two terms gives \(\sum_kC_k=0\) for any \(W\) whatever. Another property of the rates is needed.

In one case equal sums alone lead to the manuscript's conclusion. If the shell holds only two states, as in a single-channel wire, each sum has one term besides the forward one, and equal sums mean \(W(2,1)=W(1,2)\). Asymmetry needs at least three states.

**2. Unitarity supplies the condition**

Take \(N_c\) identical, dilute and randomly placed scatterers, so that rates add and interference between scatterers is neglected. With box-normalized states,
\[
W(k',k)=\frac{2\pi}{\hbar}N_c|T_{k'k}|^2\delta(\varepsilon_{k'}-\varepsilon_k),
\]
\[
S_{k'k}=\delta_{k'k}-2\pi i\,\delta(\varepsilon_{k'}-\varepsilon_k)T_{k'k}.
\]
Insert the second line into \(\sum_{k'}S^*_{k'p}S_{k'k}=\delta_{pk}\). The unit terms cancel. In the quadratic term, \(\delta(\varepsilon_{k'}-\varepsilon_p)\delta(\varepsilon_{k'}-\varepsilon_k)=\delta(\varepsilon_p-\varepsilon_k)\delta(\varepsilon_{k'}-\varepsilon_k)\). Removing the common factor \(2\pi\delta(\varepsilon_p-\varepsilon_k)\) leaves
\[
i\left(T_{pk}-T^*_{kp}\right)=2\pi\sum_{k'}\delta(\varepsilon_{k'}-\varepsilon_k)T^*_{k'p}T_{k'k}.
\]
For \(p=k\) the left side is \(i(2i\,{\rm Im}\,T_{kk})=-2\,{\rm Im}\,T_{kk}\). Multiplication by \(N_c/\hbar\) gives
\[
\Gamma_{\rm out}(k)=-\frac{2N_c}{\hbar}{\rm Im}\,T_{kk}.
\]
This used \(S^\dagger S=1\): a carrier that comes in must go out somewhere. The other half of unitarity, \(SS^\dagger=1\), reads \(\sum_{k'}S_{pk'}S^*_{kk'}=\delta_{pk}\). The same steps give the same left side, but the quadratic term now contains \(T_{pk'}T^*_{kk'}\). At \(p=k\),
\[
\Gamma_{\rm in}(k)=-\frac{2N_c}{\hbar}{\rm Im}\,T_{kk}=\Gamma_{\rm out}(k).
\]
The condition of Section 1 holds, with no symmetry of \(W\) assumed. The derivation does not cover a scatterer that absorbs carriers, because \(S\) on the carrier states is then not unitary.

**3. What symmetry does supply**

For spinless carriers, time reversal exchanges initial and final states and reverses both momenta:
\[
W(k',k)=W(-k,-k').
\]
The flow \(k\to k'\) is thus paired with \(-k'\to-k\), not with \(k'\to k\). If the scatterer and the host band together are also symmetric under inversion about one centre, both momenta may be reversed once more, and \(W(k',k)=W(k,k')\) follows. For spinless carriers the manuscript's relation therefore holds under these two symmetries together, but it is not a condition of equilibrium. A symmetric impurity potential is not enough in a crystal that lacks an inversion centre, such as a honeycomb lattice with unequal sublattices, because the Bloch states themselves break the symmetry. With spin-orbit coupling, time reversal also flips the spins, so the two symmetries relate \(k\to k'\) for one spin to \(k'\to k\) for the opposite spin, and even a round scatterer can scatter skew for each spin separately.

Time reversal also gives \(\Gamma_{\rm out}(k)=\Gamma_{\rm in}(-k)\). Combined with unitarity, \(\Gamma_{\rm out}(k)=\Gamma_{\rm out}(-k)\), even for a scatterer without an inversion centre.

**4. Where the asymmetry enters, and how truncation misleads**

The manuscript supports its claim with the first Born rate. That rate is indeed symmetric, because a Hermitian potential has \(|V_{k'k}|=|V_{kk'}|\). The next order differs. Write \(T=V+VGV+\dots\) with \(G=P-i\pi\Delta\), where \(P\) is the principal part of \((\varepsilon-H_0)^{-1}\) and \(\Delta=\delta(\varepsilon-H_0)\). Through third order,
\[
|T_{k'k}|^2\simeq|V_{k'k}|^2+2{\rm Re}\left[V^*_{k'k}(VPV)_{k'k}\right]+2\pi\,{\rm Im}\left[V^*_{k'k}(V\Delta V)_{k'k}\right],
\]
where \({\rm Re}(-iz)={\rm Im}\,z\) was used. The operators \(V\), \(VPV\) and \(V\Delta V\) are Hermitian, so exchanging \(k\) and \(k'\) conjugates each matrix element. The first two terms stay the same and the last changes sign. The antisymmetric half is
\[
a_{k'k}=2\pi\sum_q\delta(\varepsilon-\varepsilon_q)\,{\rm Im}\left(V_{kk'}V_{k'q}V_{qk}\right).
\]
Its sum over final states on the shell is
\[
\sum_{k'}\delta(\varepsilon-\varepsilon_{k'})a_{k'k}=2\pi\,{\rm Im}\,(V\Delta V\Delta V)_{kk}=0,
\]
since a Hermitian operator has real diagonal elements. The leading skew rate thus redistributes carriers without changing any total rate.

A calculation can nevertheless seem to confirm the manuscript's fear. Suppose the amplitude is cut to \(X=V+VGV\) and then squared. The difference between the sums over final and over initial states is \((X^\dagger\Delta X-X\Delta X^\dagger)_{kk}\). Its second-order part cancels at once, and its third-order part vanishes as just shown. The fourth-order part is
\[
\left[V\left(G^\dagger V\Delta VG-GV\Delta VG^\dagger\right)V\right]_{kk}.
\]
With \(G=P-i\pi\Delta\), the terms with two \(P\) or two extra \(\Delta\) cancel, and the mixed terms add:
\[
2\pi i\left[V(\Delta V\Delta VP-PV\Delta V\Delta)V\right]_{kk}=-4\pi\,{\rm Im}\,(V\Delta V\Delta VPV)_{kk}.
\]
This is not zero in general. The complete fourth-order rate also contains the interference of \(V\) with \(VGVGV\), which the truncated square omits and which restores the balance. A drift away from isotropy found in this way is a fault of the truncation.

**5. Pauli factors do not rescue the argument**

The manuscript multiplies the rates by \(1-f\) for the final state. For independent fermions in a static potential, the outgoing operators are \(b_{k'}=\sum_kS_{k'k}a_k\). If the incoming state has no coherence between different \(k\), then
\[
\langle b^\dagger_{k'}b_{k'}\rangle=\sum_k|S_{k'k}|^2n_k .
\]
This is linear in the incoming occupations \(n_k\). Exclusion is still respected: \(n_k\le1\) and \(\sum_k|S_{k'k}|^2=1\) keep the outgoing occupation at or below one. With the extra factors the collision term would be
\[
C^{\rm P}_k=C_k-f_k\sum_{k'}\left[W(k,k')-W(k',k)\right]f_{k'} .
\]
For symmetric rates the added term vanishes, and the two forms agree. For \(f(\varepsilon)\) it vanishes too, by unitarity. For an anisotropic distribution with skew rates it generally survives, and the linear form is the one to use.

**6. A scatterer with a strong asymmetry**

A round isotropic scatterer would be a weak illustration, since rotation alone makes its total rates equal. Consider instead electrons in a plane and clusters of three unequal point scatterers, all clusters having the same orientation. The sites are \((0,0)\), \((8,0)\) and \((3,6)\) nm.

Outside the sites the wave is \(\psi=e^{i\mathbf k\cdot\mathbf r}+\sum_jG(\mathbf r-\mathbf r_j)c_j\), with source strengths \(c_j\) and \((\nabla^2+k^2)G=\delta\), so that \(G=-\tfrac i4H_0^{(1)}(kr)\). At its own site the real part of \(G\) diverges. It is absorbed in a real inverse coupling \(A_i\), and \(-i/4\) remains. Each source then obeys
\[
A_ic_i=e^{i\mathbf k\cdot\mathbf r_i}+\sum_{j\ne i}G_{ij}c_j-\frac i4c_i .
\]
With \(A\) the diagonal matrix of the \(A_i\), \(G_{ii}=-i/4\) and \(M=A-G\), the dimensionless amplitude is
\[
t(\varphi',\varphi)=\sum_{ij}e^{-i\mathbf k'\cdot\mathbf r_i}(M^{-1})_{ij}e^{i\mathbf k\cdot\mathbf r_j}.
\]
In a box of area \(\mathcal A\), \(T_{k'k}=\hbar^2t/(2m\mathcal A)\), and the density of final states per unit energy and angle is \(\mathcal Am/(4\pi^2\hbar^2)\). With cluster density \(n=N_c/\mathcal A\) and \(v=\hbar k/m\), the rate per radian is
\[
w=\frac{2\pi}{\hbar}N_c\frac{\hbar^4|t|^2}{4m^2\mathcal A^2}\frac{\mathcal Am}{4\pi^2\hbar^2}=\frac{n\hbar|t|^2}{8\pi m}=\frac{nv|t|^2}{8\pi k}.
\]

The balance can be seen directly here. Averaging \(|t|^2\) over the final angle produces \(M^{-1\dagger}JM^{-1}\) between plane-wave vectors, and averaging over the initial angle produces \(M^{-1}JM^{-1\dagger}\), with \(J_{ij}=J_0(kr_{ij})\). Since \(M-M^\dagger=\tfrac i2J\), both products equal \(-2i(M^{-1\dagger}-M^{-1})\).

The parameters are \(m=0.1\,m_e\), \(\varepsilon=20\) meV, \(n=10^{-4}\) nm\(^{-2}\) and \(A=(0.30,0.50,-0.40)\). Then \(k=\sqrt{2m\varepsilon}/\hbar=0.229\) nm\(^{-1}\) and \(v=265\) nm/ps. For random positions the mean distance to the nearest other cluster is \(1/(2\sqrt n)=50\) nm, several times the size of a cluster. Waves scattered back and forth between neighbouring clusters are neglected, so the digits below belong to the model with additive rates; in an actual arrangement of clusters the rates would differ. The cross-section of one cluster reaches about 18 nm. For two clusters 50 nm apart and incidence at \(270^\circ\), the total cross-section departs from twice the single value by about 15% rms over their relative direction, and by about 1% in the mean. Angular integrals are sums over 72 equally spaced directions.

Among these directions the largest difference between a rate and its reverse occurs for \(a=270^\circ\) and \(b=90^\circ\):
\[
w(b,a)=0.2236,\qquad w(a,b)=0.1067\ {\rm ps^{-1}\,rad^{-1}} .
\]
Their ratio is 2.10. Time reversal does not forbid this: for \(k'=-k\), the relation of Section 3 maps the process \(k\to-k\) onto itself and says nothing about its reverse.

The totals at \(a\) are nevertheless
\[
\Gamma_{\rm out}(a)=\Gamma_{\rm in}(a)=0.4900\ {\rm ps^{-1}},
\]
and the same value holds at \(b\), as it must for opposite directions. Over all directions the total rate runs from 0.219 to 0.490 ps\(^{-1}\), so the equality at each direction is not a result of isotropy. The shortest mean free path is \(265/0.490\approx541\) nm, which gives \(kv/\Gamma\approx124\), well inside the range of a kinetic description.

For \(f=1\), one can separate the directions with which \(a\) has a net gain from those with which it has a net loss. The gains sum to 0.1446 ps\(^{-1}\), and so do the losses. About 30% of the total rate is thus unbalanced pair by pair and balanced in the sum.

Could some other distribution balance every pair? If \(W(j,i)f_i=W(i,j)f_j\) held with positive \(f\) around three directions, multiplying the three equations would cancel the occupations and leave equal products of rates around the cycle. For \(0^\circ\to120^\circ\to240^\circ\to0^\circ\) the product is 0.286 times that of the reverse cycle. No positive distribution balances all pairs in this model.

The equilibrium thus contains circulating flows in momentum space. They carry no net current, because \(\sum_k\mathbf v_kf(\varepsilon_k)\) vanishes when opposite velocities are equally occupied, and they transfer no energy to the carriers, because each collision is elastic.

The truncation of Section 4 can be tried on the same cluster, with \(A^{-1}\) in the place of \(V\). The largest element of \(A^{-1}\) is \(1/0.30\approx3.3\); multiplied by \(|G_{ii}|=1/4\) it gives 0.83, so the expansion parameter is not small. Solving the linear equations for the stationary state of the truncated rates gives occupations between 0.75 and 1.30 times their mean. Particles are conserved, yet the isotropic state has been lost.

**7. Does the gas reach this equilibrium?**

Let \(\eta(f)=-f\ln f-(1-f)\ln(1-f)\), the entropy per state in units of \(k_B\). Relabelling the gain term gives
\[
\frac{d}{dt}\sum_k\eta(f_k)=\sum_{kk'}W(k',k)f_k\left[\eta'(f_{k'})-\eta'(f_k)\right].
\]
A concave function lies below its tangents: \(\eta(f_k)\le\eta(f_{k'})+\eta'(f_{k'})(f_k-f_{k'})\). Solving for \(f_k\eta'(f_{k'})\) and writing \(g_k=\eta(f_k)-f_k\eta'(f_k)\), one finds \(f_k[\eta'(f_{k'})-\eta'(f_k)]\ge g_k-g_{k'}\). Therefore
\[
\frac{d}{dt}\sum_k\eta(f_k)\ge\sum_kg_k\left[\Gamma_{\rm out}(k)-\Gamma_{\rm in}(k)\right]=0 .
\]
Equal total rates are enough for entropy not to fall. As \(\eta\) is strictly concave, equality requires \(f_k=f_{k'}\) wherever \(W(k',k)>0\). If chains of such transitions connect the whole shell, the stationary distribution is constant on it. If the shell splits into disconnected parts, each part may keep its own constant.

For the cluster model, start from \(f=0.5+0.3\cos\varphi\) and propagate with the exponential of the 72-direction collision matrix. The range of \(f\) shrinks from 0.200–0.800 to 0.419–0.607 after 5 ps and to 0.479–0.537 after 10 ps. The entropy per state rises from 0.5985 to 0.6926 \(k_B\), close to the value \(\ln2\approx0.6931\) for \(f=0.5\). For the initial distribution, the Pauli factors of Section 5 would alter the collision term by up to 24% of its largest magnitude.

**8. The limit of "any function of energy"**

The manuscript is right that equilibrium at a given temperature is more special than an arbitrary \(f(\varepsilon)\). Elastic collisions cannot select it, since they never compare different energies. Collisions with a thermal bath do compare them. Consider one carrier meeting a fresh bath, with bath states \(b\) of probability \(p_b=e^{-\beta E_b}/Z\) and a joint unitary \(S\) that conserves \(\varepsilon_k+E_b\). The transition probability is \(P(k',k)=\sum_{bb'}p_b|S_{k'b',kb}|^2\), and
\[
\sum_kP(k',k)e^{-\beta\varepsilon_k}=\frac1Z\sum_{b'}e^{-\beta(\varepsilon_{k'}+E_{b'})}\sum_{kb}|S_{k'b',kb}|^2=e^{-\beta\varepsilon_{k'}} .
\]
Energy conservation moved the exponential to the final state, and unitarity set the last sum to one. The Boltzmann weight is stationary, again without pairwise balance. A general \(f(\varepsilon)\) is not, because its weight cannot be moved in this way. This derivation covers a single carrier; a degenerate gas coupled to a bath needs a many-particle treatment.

**Recommendation**

The skew part of the rate should be restored, and the requirement \(W(k',k)=W(k,k')\) replaced by \(\Gamma_{\rm in}(k)=\Gamma_{\rm out}(k)\). Where the rates come from a perturbation series, all terms of \(|T|^2\) up to the chosen order in the potential should be kept together. Unitarity holds for every strength of the potential, hence order by order, and the total rates then stay balanced. The truncated rates should also be checked for negative values, because the entropy argument of Section 7 requires \(W\ge0\).
